\section*{Fermi-Level Dependence of Neutral Arsenic–Vacancy Clustering}

\section{Form fixed by conservation and dimensions}

Arsenic on a silicon site is a shallow donor. Let $D$ be the density of isolated positive donors, $C$ the density of complexes made of one vacancy and $m$ donors on its neighbour sites, $N$ the density of lattice sites, $T$ the temperature and $\mu$ the Fermi level. The complex is electrically neutral.

Donor number and charge are conserved, so making one neutral complex from $m$ positive ions also takes $m$ electrons:
\begin{equation}
m\,\mathrm{As}^{+}+m\,e^{-}\;\longrightarrow\;(\mathrm{As}_mV)^0+\text{one host atom in its reservoir}.
\label{eq:reaction}
\end{equation}
The host-atom count follows from the sites. The complex covers $m+1$ sites that held host atoms, while the $m$ sites left by the isolated donors are refilled. One host atom is left over.

Let $G$ be the free energy of one complex, without its entropy of placement, relative to $m$ isolated ions, $m$ electrons at the zero of electron energy and perfect host. If that zero is lowered by $\delta$, then $\mu$ becomes $\mu+\delta$ and $G$ becomes $G+m\delta$. The equilibrium cannot change, so $\mu$ and $G$ can enter only through $m\mu-G$. Since $C/N$ is dimensionless,
\begin{equation}
\frac{C}{N}=\Phi\!\left(\frac{D}{N},\,\frac{m\mu-G}{kT}\right).
\label{eq:form}
\end{equation}
The coefficient of $\mu$ is thus the number of electrons consumed. Statistical mechanics must still supply $\Phi$, which for dilute defects is an exponential times a power of $D/N$.

\section{Balances and free energy}

From here on, electron energies are measured from the conduction-band edge. Isolated donors are taken as fully ionized, and one complex species dominates. With total donor density $D_T$, electron density $n$ and hole density $p$,
\begin{align}
D_T&=D+mC, \label{eq:donors}\\
n-p&=D+B. \label{eq:charge}
\end{align}
Here $B$ is the fixed density of other ionized donors minus that of ionized acceptors. The complex is absent from Eq.~\eqref{eq:charge} because it is neutral. Charged free vacancies are neglected there.

\subsection{Counting}

Take a box of volume $\Omega$ with $N_s=N\Omega$ sites, $N_D=D\Omega$ isolated donors and $N_C=C\Omega$ complexes. In the diamond lattice a vacancy has four neighbours, which gives
\begin{equation}
\theta=\binom{4}{m}
\end{equation}
arrangements of the donors around it. When defects are dilute, excluded sites can be ignored, and the number of arrangements is
\begin{equation}
W=\frac{N_s^{N_D}}{N_D!}\,\frac{(\theta N_s)^{N_C}}{N_C!}.
\end{equation}
With $\ln M!\simeq M\ln M-M$, the mixing term per volume is
\begin{equation}
-\frac{kT\ln W}{\Omega}
=kT\,D\left[\ln\frac{D}{N}-1\right]
+kT\,C\left[\ln\frac{C}{\theta N}-1\right].
\end{equation}

\subsection{Carriers}

Let $f(Q)$ be the carrier free energy per volume at net electron density $Q=n-p$, measured from a full valence band and an empty conduction band. For states $i$ of energy $\varepsilon_i$ and occupation $a_i$,
\begin{equation}
f=\frac1\Omega\sum_i\left\{\varepsilon_i a_i+kT\left[a_i\ln a_i+(1-a_i)\ln(1-a_i)\right]\right\}+\text{const}.
\end{equation}
Minimizing at fixed $Q$ with multiplier $\mu$ gives
\begin{equation}
\varepsilon_i+kT\ln\frac{a_i}{1-a_i}=\mu,
\end{equation}
which is the Fermi distribution. The left side is also the derivative of the summand of $f$ with respect to $a_i$. Therefore $df=\Omega^{-1}\sum_i\mu\,da_i=\mu\,dQ$, or
\begin{equation}
\frac{df}{dQ}=\mu .
\label{eq:dfdq}
\end{equation}
This includes holes and degenerate electrons.

\section{The clustering law}

If an isolated donor has energy $E_D$, a complex has energy $G+mE_D$. The sum $DE_D+C(G+mE_D)=D_TE_D+CG$ contains a constant, which is dropped. The free energy per volume is then
\begin{equation}
\mathcal F=CG+f(D+B)+kTD\left[\ln\frac DN-1\right]+kTC\left[\ln\frac{C}{\theta N}-1\right].
\end{equation}
At fixed $D_T$, Eq.~\eqref{eq:donors} gives $dD/dC=-m$. Using Eq.~\eqref{eq:dfdq} and $d[y(\ln y-1)]/dy=\ln y$,
\begin{equation}
\frac{d\mathcal F}{dC}=G-m\mu-m\,kT\ln\frac DN+kT\ln\frac{C}{\theta N}=0 .
\label{eq:stationary}
\end{equation}
Solving for $C$ gives
\begin{equation}
\boxed{\,C=\theta N\left(\frac DN\right)^m\exp\!\left(\frac{m\mu-G}{kT}\right)}
\label{eq:law}
\end{equation}
and hence
\begin{equation}
\left(\frac{\partial\ln C}{\partial\mu}\right)_{D,T}=\frac{m}{kT}.
\label{eq:slope}
\end{equation}
The second derivative,
\begin{equation}
\frac{d^2\mathcal F}{dC^2}=m^2\frac{d\mu}{dQ}+\frac{kT}{C}+\frac{m^2kT}{D}\equiv S,
\label{eq:curvature}
\end{equation}
is positive because $d\mu/dQ>0$. The solution is a minimum, and it is unique.

\subsection{What neutrality contributes}

Suppose the complex had charge $q$. The balance would read $n-p=D+qC+B$, so $dQ/dC=-(m-q)$. With $G$ redefined relative to $m-q$ electrons, the term $m\mu$ in Eq.~\eqref{eq:stationary} becomes $(m-q)\mu$, and
\begin{equation}
\left(\frac{\partial\ln C}{\partial\mu}\right)_{D,T}=\frac{m-q}{kT}.
\label{eq:charged}
\end{equation}
A complex that kept the whole donor charge, $q=m$, would show no Fermi-level dependence at fixed $D$. The dependence comes from the electrons that compensate the lost ionic charge. For $m=4$, a canonical sum over all numbers of complexes in a finite box, evaluated at two backgrounds and with the factor $D^4$ divided out, gives $kT\,\partial\ln C/\partial\mu=4.000$, $2.000$ and $0.000$ for $q=0$, $2$ and $4$.

\subsection{Electron density in place of the Fermi level}

For non-degenerate electrons $n=N_ce^{\mu/kT}$, where $N_c$ is the effective density of conduction states. Equation~\eqref{eq:law} becomes
\begin{equation}
C=K D^m n^m,\qquad K=\theta N^{1-m}N_c^{-m}e^{-G/kT}.
\label{eq:massaction}
\end{equation}
If also $B=0$ and $p\ll n$, then $D=n$ and $C=Kn^{2m}$: one factor $n^m$ comes from the ions and one from the electrons. For degenerate electrons $e^{\mu/kT}$ exceeds $n/N_c$, and Eq.~\eqref{eq:law} must be used.

\section{The exponent seen when doping is changed}

Changing the donor density moves $D$ and $\mu$ together. At fixed $B$ and $T$, Eq.~\eqref{eq:charge} gives $dD=d(n-p)$. The logarithm of Eq.~\eqref{eq:law} then yields
\begin{equation}
s\equiv\frac{d\ln C}{d\ln D}=m+\frac{m}{kT}\frac{d\mu}{d\ln D}=m(1+\Gamma),\qquad
\Gamma=\frac{D}{kT\,d(n-p)/d\mu}.
\label{eq:s}
\end{equation}
For parabolic bands with gap $E_g$ and effective valence density $N_v$,
\begin{align}
n&=N_cF_{1/2}(\eta_e), & \eta_e&=\mu/kT,\\
p&=N_vF_{1/2}(\eta_h), & \eta_h&=(-E_g-\mu)/kT,
\end{align}
with normalized integrals
\begin{equation}
F_j(\eta)=\frac{1}{\Gamma_{\!E}(j+1)}\int_0^\infty\frac{t^j\,dt}{1+e^{t-\eta}},
\end{equation}
where $\Gamma_{\!E}$ is Euler's gamma function. The derivative of the integrand's Fermi factor with respect to $\eta$ is minus that with respect to $t$. One integration by parts, with $j/\Gamma_{\!E}(j+1)=1/\Gamma_{\!E}(j)$, gives $F_{1/2}'=F_{-1/2}$. Because $d\eta_h/d\mu=-1/kT$, the two bands add:
\begin{equation}
kT\,\frac{d(n-p)}{d\mu}=N_cF_{-1/2}(\eta_e)+N_vF_{-1/2}(\eta_h).
\label{eq:response}
\end{equation}

\subsection{Limits without background charge}

\emph{Non-degenerate carriers.} Both integrals reduce to $e^\eta$. With $n=n_ie^u$ and $p=n_ie^{-u}$, where $n_i$ is the intrinsic density,
\begin{equation}
\Gamma=\frac{n-p}{n+p}=\tanh u .
\label{eq:tanh}
\end{equation}
For $D\ll n_i$ the donors barely move the Fermi level and $s\to m$. For $D\gg n_i$, $s\to2m$.

\emph{Degenerate electrons, negligible holes.} Now $\Gamma=F_{1/2}/F_{-1/2}$. If $a$ is the Fermi factor, $da/d\eta=a(1-a)<a$, so $F_{-1/2}=F'_{1/2}<F_{1/2}$ and $\Gamma>1$. Expanding $F_j\simeq e^\eta-2^{-(j+1)}e^{2\eta}$ gives the first correction,
\begin{equation}
\Gamma\simeq1+e^{\eta_e}\left(\frac1{\sqrt2}-\frac1{2\sqrt2}\right)=1+\frac{e^{\eta_e}}{2\sqrt2}.
\label{eq:firstcorr}
\end{equation}
For $\eta_e\gg1$, $F_{1/2}\propto\eta_e^{3/2}$, so $\Gamma=F_{1/2}/F'_{1/2}\to2\eta_e/3$. The exponent then exceeds $2m$ and depends on doping; no single power law holds.

\section{Active donors and background doping}

Let $\varphi=mC/D_T$ be the clustered fraction. Differentiating Eq.~\eqref{eq:donors} at fixed $B$,
\begin{equation}
dD_T=D\,d\ln D+mC\,s\,d\ln D .
\end{equation}
Division by $D_T$ gives
\begin{equation}
\frac{d\ln D}{d\ln D_T}=\frac{1}{1-\varphi+\varphi s}.
\label{eq:activation}
\end{equation}
When nearly all donors are clustered the slope is $1/s$. In the non-degenerate, extrinsic case with $B=0$, $D_T\simeq mKD^{2m}$ and $D\propto D_T^{1/(2m)}$. The active density levels off but has no strict ceiling in this model.

To find the effect of other dopants at fixed $D_T$, differentiate Eq.~\eqref{eq:stationary} with $dD=-m\,dC$ and $dQ=dB-m\,dC$:
\begin{equation}
-m\frac{d\mu}{dQ}(dB-m\,dC)+\frac{m^2kT}{D}dC+\frac{kT}{C}dC=0 .
\end{equation}
Collecting $dC$ and using $S$ from Eq.~\eqref{eq:curvature},
\begin{equation}
\left(\frac{\partial C}{\partial B}\right)_{D_T,T}=\frac{m}{S}\frac{d\mu}{dQ}>0 .
\label{eq:background}
\end{equation}
Added donors of another kind therefore promote clustering, and acceptors suppress it, provided these dopants stay ionized and neither bind vacancies nor pair with the donors. Since $m\,\partial C/\partial B<1$ by Eq.~\eqref{eq:curvature}, clustering weakens the rise of $\mu$ but cannot reverse it.

\section{Numerical procedure}

Use $\mu$ as the single unknown. Set $D(\mu)=n-p-B$, obtain $C$ from Eq.~\eqref{eq:law}, and solve
\begin{equation}
R(\mu)=D+mC-D_T=0 .
\end{equation}
The root is bracketed by the level where $D=0$, at which $R=-D_T$, and the level where $D=D_T$, at which $R=mC>0$. Between them
\begin{equation}
\frac{dR}{d\mu}=\frac{dD}{d\mu}+m^2C\left(\frac1D\frac{dD}{d\mu}+\frac1{kT}\right)>0,
\end{equation}
so the root is unique. With $dD/d\mu$ from Eq.~\eqref{eq:response}, this derivative can also be used in Newton's method, but the starting point matters. In the example below, at $D_T=3\times10^{20}$ and $10^{21}$~cm$^{-3}$, the iteration converges from the upper end of the bracket. At the lower end $C/D\to0$ and the slope is only $dD/d\mu$, which is small. The first step then overshoots the bracket by about 5~eV and 19~eV, respectively.

\section{Worked example}

The parameters are round model values for a generic diamond-lattice host, not a fit to arsenic in silicon: $kT=0.1$~eV, $E_g=0.8$~eV, $N=5\times10^{22}$, $N_c=2\times10^{20}$ and $N_v=1\times10^{20}$~cm$^{-3}$, $m=4$, $\theta=1$ and $G=-1.4$~eV. Electronvolts and cm$^{-3}$ are the natural units here.

\subsection{One point in full}

For $D_T=3.0\times10^{20}$~cm$^{-3}$ and $B=0$, the solution is $D=1.843\times10^{20}$~cm$^{-3}$ and $\mu=0.0240$~eV. Equation~\eqref{eq:law} gives
\begin{align}
C&=(5\times10^{22})(1.844\times10^{-10})(1.203\times10^6)(2.610)\ \mathrm{cm^{-3}}\nonumber\\
&=2.89\times10^{19}\ \mathrm{cm^{-3}} .
\end{align}
The factors are $N$, $(D/N)^4$, $e^{-G/kT}$ and $e^{4\mu/kT}$. The donor balance closes: $1.843+4(0.289)=3.00$ in units of $10^{20}$~cm$^{-3}$. Replacing $e^{4\mu/kT}$ by $(n/N_c)^4=0.721$ would make $C$ too small by a factor $2.610/0.721=3.6$ at the same $D$.

Here $\Gamma=1.317$, so $s=4(2.317)=9.27$, above the non-degenerate value 8. The clustered fraction is $1-0.614=0.386$, and
\begin{equation}
\frac{d\ln D}{d\ln D_T}=\frac1{0.614+0.386(9.27)}=0.239 .
\end{equation}
The canonical sum gives the same two slopes to within $0.1\%$.

\subsection{Rising donor density}

\begin{center}
\begin{tabular}{ccccc}
$D_T$ & $D$ & $\mu$ (eV) & $D/D_T$ & $s$\\
$1.0\times10^{19}$ & $1.00\times10^{19}$ & $-0.292$ & 1.000 & 7.62\\
$1.0\times10^{20}$ & $9.95\times10^{19}$ & $-0.052$ & 0.995 & 8.69\\
$3.0\times10^{20}$ & $1.84\times10^{20}$ & $0.024$ & 0.614 & 9.27\\
$1.0\times10^{21}$ & $2.26\times10^{20}$ & $0.051$ & 0.226 & 9.55
\end{tabular}
\end{center}
Densities are in cm$^{-3}$. In the first row holes still matter. With $n_i=2.57\times10^{18}$~cm$^{-3}$, Eq.~\eqref{eq:tanh} gives $\Gamma=D/\sqrt{D^2+4n_i^2}=0.89$ and $s=7.6$. Between the last two rows the total rises by a factor 3.3 and the active density by only 22\%. The last row corresponds to $D=3.34\times10^{-5}$~bohr$^{-3}$ and $\mu=0.00188$~hartree.

A stronger binding, $G=-3.0$~eV, reaches heavy clustering while electrons are nearly non-degenerate. Near $D_T=10^{21}$~cm$^{-3}$ it gives $D=3.7\times10^{19}$~cm$^{-3}$ and a slope of 0.126, close to $1/(2m)=0.125$. Part of this closeness is a cancellation: the donors still unclustered raise the slope by about 3\%, and residual degeneracy lowers it by nearly as much. Most of the small excess that remains, about 0.5\%, comes from holes.

\subsection{Changing the Fermi level separately}

At fixed $D=2.0\times10^{20}$~cm$^{-3}$, changing $B$ from $-10^{20}$~cm$^{-3}$ to zero raises $\mu$ by $0.0866$~eV. By Eq.~\eqref{eq:slope} the complex density rises by a factor $e^{4(0.0866)/0.1}=32$, from $1.95\times10^{18}$ to $6.22\times10^{19}$~cm$^{-3}$ when evaluated with Eq.~\eqref{eq:law}. Since $n$ only doubles, $n^4$ would give 16. At $B=+10^{20}$~cm$^{-3}$, $C=6.2\times10^{20}$~cm$^{-3}$ requires donors on about 5\% of all sites. That point illustrates the formula but strains the dilute assumption.

At fixed $D_T=3.0\times10^{20}$~cm$^{-3}$, the active fraction is 0.785, 0.614 and 0.466 for $B=-10^{20}$, $0$ and $+10^{20}$~cm$^{-3}$, in the direction required by Eq.~\eqref{eq:background}.

\section{Range of validity}

Over two complex sizes ($m=4$ and $2$) and three backgrounds, the canonical sum in a box of $2\times10^{7}$ sites and the law differ by less than $1.4\times10^{-5}$, relative to the law. The difference is a finite-size effect and falls in inverse proportion to the number of sites. Both use ideal dilute mixing and rigid bands, so this agreement checks the derivation and not those assumptions.

\begin{itemize}
\item \emph{Vacancy supply.} Equation~\eqref{eq:law} assumes equilibrium with the host-atom reservoir. A vacancy chemical potential held at $\mu_V$ instead of zero replaces $G$ by $G-\mu_V$ and leaves Eq.~\eqref{eq:slope} intact. With a fixed number of vacancies, $\mu_V$ varies with clustering, and a vacancy balance must be added.
\item \emph{Charge of the complex.} If the complex captures an electron at high $\mu$, then $q=-1$ and Eq.~\eqref{eq:charged} gives the slope $(m+1)/kT$ for that charge state.
\item \emph{Donor occupation.} $D$ means ionized isolated donors. Neutral isolated donors need their own term in Eq.~\eqref{eq:donors}. Full ionization in the worked example supposes that the shallow donor level has merged with the conduction band, as happens at high doping. A separate spin-degenerate level within about 0.05~eV of the band edge would be more than half filled at the Fermi levels of the last three table rows, and 10 to 16\% filled at that of the first.
\item \emph{Interactions.} Ion pairing, screening and doping-dependent band edges make $G$ and the carrier relation depend on composition. A constant $G$ is then insufficient.
\item \emph{Several complexes.} Each size $m$ has its own $G$ and obeys its own law; Eq.~\eqref{eq:donors} then contains their sum.
\end{itemize}

\section*{Values computed for the example and the checks}
\begin{verbatim}
kT = 0.100 eV; T = 1160.5 K
gap = 0.80 eV; G = -1.40 eV; m = 4
site density N = 5.00e+22 cm^-3; theta = 1
N_c = 2.00e+20, N_v = 1.00e+20 cm^-3
intrinsic: mu = -0.4349 eV, n = 2.573e+18 cm^-3
Rising total donor density, B = 0 (densities in cm^-3, mu in eV)
total 1.0e+19: D = 1.000e+19, C = 8.241e+08, mu = -0.2917
  active fraction 1.0000, s = 7.623, dlnD/dlntotal = 1.0000
total 1.0e+20: D = 9.953e+19, C = 1.168e+17, mu = -0.0522
  active fraction 0.9953, s = 8.689, dlnD/dlntotal = 0.9653
total 3.0e+20: D = 1.843e+20, C = 2.894e+19, mu = 0.0240
  active fraction 0.6142, s = 9.269, dlnD/dlntotal = 0.2386
total 1.0e+21: D = 2.255e+20, C = 1.936e+20, mu = 0.0513
  active fraction 0.2255, s = 9.546, dlnD/dlntotal = 0.1313
Details at total 3.0e20 cm^-3
  n = 1.8428e+20, p = 2.6391e+16 cm^-3, mu/kT = 0.2398
  F_1/2 = 0.9214, F_-1/2 = 0.6992
  Gamma = 1.3173
  (D/N)^m = 1.8441e-10
  exp(-G/kT) = 1.2026e+06
  exp(m mu/kT) = 2.6097
  (n/N_c)^m = 0.7207
  canonical sum: s = 9.269, dlnD/dlntotal = 0.2387
Fixed D = 2.0e20 cm^-3, varied background B
  B = -1.0e+20 cm^-3: mu = -0.0517 eV, C = 1.947e+18 cm^-3
  B = +0.0e+00 cm^-3: mu = 0.0349 eV, C = 6.215e+19 cm^-3
  B = +1.0e+20 cm^-3: mu = 0.0925 eV, C = 6.231e+20 cm^-3
Fixed total = 3.0e20 cm^-3, varied background B
  B = -1.0e+20 cm^-3: mu = -0.0152 eV, D = 2.355e+20 cm^-3, active 0.7850
  B = +0.0e+00 cm^-3: mu = 0.0240 eV, D = 1.843e+20 cm^-3, active 0.6142
  B = +1.0e+20 cm^-3: mu = 0.0598 eV, D = 1.397e+20 cm^-3, active 0.4657
kT dlnC/dmu at fixed D, canonical sum, complex charge q
  q = 0: 4.0000
  q = 2: 2.0000
  q = 4: 0.0000
largest relative difference, sum against law: 1.3e-05
strong clustering, G = -3.0 eV, total 1.0e21 cm^-3: D = 3.695e+19 cm^-3
  mu/kT = -1.619, dlnD/dlntotal = 0.1257
  non-degenerate limit 1/(2m) = 0.1250
total 1.0e21 cm^-3: D = 3.342e-05 bohr^-3, mu = 0.00188 hartree
\end{verbatim}
